# Deflection of a quartered piezo tube scanner

## 1. Result to be derived

A thin tube carries the tip of a scanning tunnelling microscope. Its length is $L$, its mid-wall diameter $D$, its wall thickness $h$. The outer electrode is split into four quadrants; the inner electrode is continuous and grounded.

- $+V$ and $-V$ on opposite quadrants, the other two grounded: the free end moves sideways by
$$|\Delta x|=\frac{2\sqrt2\,|d_{31}V|\,L^2}{\pi D h}.$$
- $V$ on one quadrant alone: half of this.
- $V$ on all four quadrants: the tube lengthens by
$$\Delta z=\frac{d_{31}VL}{h}.$$

The signs follow from the conventions below.

## 2. Premises and conventions

**Axes.** $z$ runs along the tube from the clamp at $z=0$ to the free end at $z=L$. The $x$ axis passes through the middle of quadrant 1, the $y$ axis through the middle of quadrant 2. Quadrants 3 and 4 lie at $-x$ and $-y$. With $R=D/2$, a point of the mid-wall has
$$x=R\cos\theta,\qquad y=R\sin\theta .$$

**Premises.**

1. *Slender thin tube:* $h\ll D\ll L$. Results are taken to leading order in $h/D$, and end zones are left out.
2. *Electrodes:* each outer electrode covers a quarter of the circumference over the full length $L$. Gaps have no width. The field in the wall is radial; fringing at the electrode edges is left out.
3. *Material:* a ceramic poled radially inward, transversely isotropic about the poling direction, with a linear and quasi-static response. The coefficient $d_{31}$ is uniform.
4. *Stress:* the axial normal stress is the one nonzero stress component.
5. *Bending:* cross-sections stay plane and normal to the bent axis (Bernoulli–Euler). Slopes are small.
6. *Support:* the end $z=0$ is held in position and slope. The end $z=L$ carries no load.

**Sign of the voltage.** $V_j$ is the potential of outer quadrant $j$ relative to the inner electrode. For $V_j>0$ the field points inward, along the polarisation, and counts as positive.

## 3. Stress in the wall

Label the local directions 1 (axial), 2 (circumferential) and 3 (inward, along the polarisation). The linear piezoelectric law for the axial strain is
$$S_1=s_{11}^E T_1+s_{12}^E T_2+s_{13}^E T_3+d_{31}E_3 .$$
By premise 4, $T_2=T_3=0$. With $Y=1/s_{11}^E$,
$$T_1=Y\,(S_1-d_{31}E_3).$$
The shear coefficient $d_{15}$ couples to $E_1$ and $E_2$. Both vanish by premise 2, so the field produces no shear strain.

Integrate through the wall to get the axial force per unit length of circumference:
$$N(\theta)=\int_{R-h/2}^{R+h/2}T_1\,dr .$$
Two integrals are needed.

- **Field.** The line integral of the field across the wall is the potential difference, $\int E_3\,dr=V_j$. This holds whatever the radial profile of $E_3$, so no dielectric constant enters.
- **Strain.** By premise 5 the strain is linear in $x$ and $y$, hence linear in $r$ at fixed $\theta$. Its average through the wall is its mid-wall value $S(\theta)$.

Therefore
$$N(\theta)=Y\,[\,hS(\theta)-d_{31}V(\theta)\,],\tag{1}$$
where $V(\theta)=V_j$ in quadrant $j$.

## 4. Strain of a bent tube

Let $\xi(z)$ and $\eta(z)$ be the displacements of the tube axis along $x$ and $y$, and $\zeta(z)$ that along $z$. A section that stays normal to the axis tilts by the slopes $\xi'$ and $\eta'$. A point of the section then moves axially by
$$u_z=\zeta(z)-x\,\xi'(z)-y\,\eta'(z).$$
The minus sign says that a section tilting towards $+x$ lowers its $+x$ side. Differentiation with respect to $z$ gives
$$S=\varepsilon+p\,x+q\,y,\qquad \varepsilon=\zeta',\quad p=-\xi'',\quad q=-\eta''.\tag{2}$$

A positive $p$ means that the $+x$ side is stretched more than the $-x$ side. The tube then bends towards $-x$.

## 5. Force and moment balance

Cut the tube at any $z$. The part above the cut carries no load, so the force and both bending moments on the cut vanish:
$$\oint N R\,d\theta=0,\qquad \oint N x R\,d\theta=0,\qquad \oint N y R\,d\theta=0.\tag{3}$$

Insert (1) and (2). The common factor $Y$ cancels. The integrals over the full circle are
$$\oint\cos^2\theta\,d\theta=\oint\sin^2\theta\,d\theta=\pi,$$
$$\oint\cos\theta\,d\theta=\oint\sin\theta\,d\theta=\oint\sin\theta\cos\theta\,d\theta=0 .$$
The three conditions therefore separate.

**Force:**
$$2\pi R h\,\varepsilon=d_{31}R\oint V\,d\theta
\;\Rightarrow\;
\varepsilon=\frac{d_{31}}{2\pi h}\oint V\,d\theta .$$

**Moment with lever arm $x$:**
$$\pi R^3h\,p=d_{31}R^2\oint V\cos\theta\,d\theta
\;\Rightarrow\;
p=\frac{d_{31}}{\pi R h}\oint V\cos\theta\,d\theta .$$

**Moment with lever arm $y$:** the same with $\sin\theta$,
$$q=\frac{d_{31}}{\pi R h}\oint V\sin\theta\,d\theta .$$

The modulus has dropped out: without a load, a stiffer ceramic with the same $d_{31}$ bends equally far.

## 6. Quadrant integrals

| Quadrant | Range of $\theta$ | $\int d\theta$ | $\int\cos\theta\,d\theta$ | $\int\sin\theta\,d\theta$ |
|---|---|---|---|---|
| 1 ($+x$) | $-\pi/4$ to $\pi/4$ | $\pi/2$ | $\sqrt2$ | $0$ |
| 2 ($+y$) | $\pi/4$ to $3\pi/4$ | $\pi/2$ | $0$ | $\sqrt2$ |
| 3 ($-x$) | $3\pi/4$ to $5\pi/4$ | $\pi/2$ | $-\sqrt2$ | $0$ |
| 4 ($-y$) | $5\pi/4$ to $7\pi/4$ | $\pi/2$ | $0$ | $-\sqrt2$ |

For quadrant 1, $\int\cos\theta\,d\theta=2\sin(\pi/4)=\sqrt2$. The other entries follow by rotation.

Weight each row by its voltage, add, and put $R=D/2$:
$$\varepsilon=\frac{d_{31}}{4h}(V_1+V_2+V_3+V_4),\tag{4}$$
$$p=\frac{2\sqrt2\,d_{31}}{\pi D h}(V_1-V_3),\qquad
q=\frac{2\sqrt2\,d_{31}}{\pi D h}(V_2-V_4).\tag{5}$$

The mean voltage stretches the tube. The differences between opposite quadrants bend it.

## 7. Displacement of the free end

The voltages do not depend on $z$, so $\varepsilon$, $p$ and $q$ are constants. Integrate $\xi''=-p$ twice with $\xi(0)=\xi'(0)=0$:
$$\xi'(z)=-pz,\qquad \xi(z)=-\tfrac12pz^2 .$$
The axial displacement follows from $\zeta'=\varepsilon$ and $\zeta(0)=0$, which give $\zeta(L)=\varepsilon L$. At the free end
$$\Delta x=-\frac{\sqrt2\,d_{31}L^2}{\pi Dh}(V_1-V_3),\qquad
\Delta y=-\frac{\sqrt2\,d_{31}L^2}{\pi Dh}(V_2-V_4),\tag{6}$$
$$\Delta z=\frac{d_{31}L}{4h}(V_1+V_2+V_3+V_4).\tag{7}$$

The three drive patterns of section 1 are special cases.

| Drive | $\Delta x$ | $\Delta z$ |
|---|---|---|
| $V_1=V,\;V_3=-V$, others $0$ | $-2\sqrt2\,d_{31}VL^2/(\pi Dh)$ | $0$ |
| $V_1=V$, others $0$ | $-\sqrt2\,d_{31}VL^2/(\pi Dh)$ | $d_{31}VL/(4h)$ |
| all $V_j=V$ | $0$ | $d_{31}VL/h$ |

**Signs.** Take $d_{31}<0$ and $V>0$. Quadrant 1 shortens, and the end moves towards it: $\Delta x>0$. With all quadrants at $V$ the tube shortens: $\Delta z<0$.

**One quadrant or two.** The single-quadrant drive halves the deflection and adds a length change. The antisymmetric drive cancels the length change to first order.

**Ratio of the ranges.** For the same $V$, the antisymmetric deflection and the full extension obey
$$\left|\frac{\Delta x}{\Delta z}\right|=\frac{2\sqrt2}{\pi}\,\frac{L}{D}.$$

## 8. Independent scan axes

Apply
$$V_1=U_z+U_x,\quad V_3=U_z-U_x,\quad V_2=U_z+U_y,\quad V_4=U_z-U_y .$$
Then $V_1-V_3=2U_x$, $V_2-V_4=2U_y$, and the sum is $4U_z$. Equations (6) and (7) become
$$\Delta x=-\frac{2\sqrt2\,d_{31}L^2}{\pi Dh}U_x,\qquad
\Delta y=-\frac{2\sqrt2\,d_{31}L^2}{\pi Dh}U_y,\qquad
\Delta z=\frac{d_{31}L}{h}U_z .$$
To first order each control voltage moves one axis.

The inner electrode can take over the $z$ drive. At potential $V_i$ it replaces every $V_j$ by $V_j-V_i$. The differences in (6) are unchanged, and (7) gains the term $-d_{31}LV_i/h$.

## 9. Cross-check: least misfit

Left to itself, a strip of wall in quadrant $j$ would take the free strain $S^{f}=d_{31}V_j/h$. The strain (2) is constant within a quadrant only if $p=q=0$, and it is then the same in all quadrants. Unless all four voltages are equal, the plane section therefore prevents the strips from all taking their free strain. Define the squared misfit
$$Q=\tfrac12Yh\oint(S-S^f)^2R\,d\theta .$$
By (1), $Yh(S-S^f)=N$. Hence
$$\frac{\partial Q}{\partial\varepsilon}=\oint NR\,d\theta,\qquad
\frac{\partial Q}{\partial p}=\oint NxR\,d\theta,\qquad
\frac{\partial Q}{\partial q}=\oint NyR\,d\theta .$$
Setting these to zero reproduces (3). Since $Q$ is a convex quadratic form, the solution is its minimum: the plane section is the least-squares fit to the free strain.

For the antisymmetric drive write $S^f=S_0f(\theta)$ with $S_0=d_{31}V/h$. Here $f=1$ in quadrant 1, $f=-1$ in quadrant 3, and $f=0$ elsewhere. By symmetry $\varepsilon=q=0$, so $S=S_0\,g\cos\theta$ with one unknown $g$. The misfit is proportional to
$$F(g)=\oint(g\cos\theta-f)^2d\theta=\pi g^2-4\sqrt2\,g+\pi .$$
The terms come from $\oint\cos^2\theta\,d\theta=\pi$, $\oint f\cos\theta\,d\theta=2\sqrt2$ and $\oint f^2d\theta=\pi$. The minimum lies at
$$g=\frac{2\sqrt2}{\pi},\qquad p=\frac{gS_0}{R}=\frac{4\sqrt2\,d_{31}V}{\pi Dh},$$
in agreement with (5).

**Remaining stress.** In the middle of a driven quadrant the actual strain is $g=$ 0.900 of the free strain. The stress averaged through the wall is
$$\bar T(\theta)=YS_0\,[\,g\cos\theta-f(\theta)\,].$$
It jumps at the electrode edges, where $f$ jumps. Its force and moments vanish, though the stress itself does not. At the minimum
$$\frac{F}{\pi}=1-\frac{8}{\pi^2},$$
so a fraction 0.189 of the mean-square free strain remains as misfit.

## 10. Narrower electrodes

Let each driven electrode cover $-\alpha<\theta<\alpha$ about its centre, with no field in the uncovered wall. Then $\sqrt2$ is replaced by
$$\int_{-\alpha}^{\alpha}\cos\theta\,d\theta=2\sin\alpha .$$
The antisymmetric deflection becomes
$$\Delta x=-\frac{4\sin\alpha\;d_{31}VL^2}{\pi Dh}.$$
For $\alpha=\pi/4$ this returns the quadrant result.

## 11. Tip holder and bowed scan

**Tip holder.** The free end is tilted by $\xi'(L)=-pL=2\Delta x/L$. A rigid straight holder of length $\ell$, mounted along the axis at the free end, adds $\ell\,\xi'(L)$. The tip moves by
$$\Delta x_{\rm tip}=\Delta x\left(1+\frac{2\ell}{L}\right).\tag{8}$$

**Change of height.** Under the antisymmetric drive $\varepsilon=0$, so the axis keeps its length. Drop the small-slope premise for this step and keep the constant curvature: the axis becomes a circular arc whose slope angle is $-ps$ at arc length $s$. Its end lies at
$$x_L=-\int_0^L\sin(ps)\,ds=-\frac{1-\cos pL}{p},\qquad
z_L=\int_0^L\cos(ps)\,ds=\frac{\sin pL}{p}.$$
Expansion in $pL$ gives
$$x_L=-\frac{pL^2}{2}\left[1-\frac{(pL)^2}{12}+\dots\right],\qquad
L-z_L=\frac{p^2L^3}{6}+\dots$$
The leading term of $x_L$ is the deflection found in section 7. Substituting $p^2=4\Delta x^2/L^4$ in the second expansion gives the lowering of the end,
$$\delta=\frac{2\,\Delta x^2}{3L}.\tag{9}$$
It is quadratic in $V$: both ends of a symmetric scan line lie lower along the tube axis than its centre.

## 12. Numerical illustration: a BaTiO$_3$ ceramic tube

**Data.** The tube has $L=$ 50 mm, $D=$ 10 mm and $h=$ 0.5 mm, so $L/D=$ 5.0 and $h/D=$ 0.05. The drive is $V=$ 100 V. The coefficient is an assumed model parameter: $d_{31}<0$ with $|d_{31}|=$ 0.08 nm/V. All displacements below belong to this model tube.

**Free strain.** The mean field in a driven quadrant is $V/h=$ 200 V/mm. The free strain has magnitude $|S_0|=$ 1.60 × 10⁻⁵.

**Displacements.**

| Quantity | Drive | Value |
|---|---|---|
| $\Delta x$ | $+V$ and $-V$ on quadrants 1 and 3 | 3601 nm |
| $\Delta x$ | $V$ on quadrant 1 alone | 1801 nm |
| $\Delta z$ | $V$ on quadrant 1 alone | −200 nm |
| $\Delta z$ | $V$ on all quadrants | −800 nm |

The ratio of the antisymmetric deflection to the full length change is 4.50 in magnitude.

**Tilt and bow.** At the antisymmetric drive the end tilts by 1.44 × 10⁻⁴ rad. A holder of length $\ell=$ 10 mm raises the lateral motion at the tip to 5042 nm by (8). The end of the tube is lowered by $\delta=$ 0.173 nm by (9).

**Lattice constants as a scale.** For tetragonal BaTiO$_3$ at 300 K the compiled values listed by Wikipedia are $a=$ 3.994 Å and $c=$ 4.034 Å. In the model tube, without the holder, a lateral motion by $a$ needs antisymmetric voltages of magnitude 0.0111 V. A length change by $c$ needs 0.0504 V on all quadrants. The lowering $\delta$ at full drive is smaller than $a$.